# Fermi-Level Control of a Substitutional Triple Acceptor in Gettering: a numerical check

```python
"""Fermi-level effect on a substitutional triple acceptor M.

Result under test: at fixed neutral activity and temperature,
    C(M with r added electrons) = C0 * K_r * (n/ni)**r,
so n/ni = 1 -> 10 multiplies isolated M3- by 1000 for dilute carriers.
C0: neutral metal concentration; n: electron concentration;
ni: intrinsic electron concentration; K_r: population ratio at n = ni.
Acceptor levels are measured from the intrinsic Fermi level.
eta = (Fermi level - conduction-band edge)/kT.
Corrections for degeneracy, screening and donor pairing are also sized.
"""
from itertools import combinations, product
from math import comb
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

K_EV = const.k / const.e
LEVELS = np.array([-0.25, -0.10, 0.05])       # eV
SHELL_STATES, NEUTRAL_ELECTRONS = 6, 3


def band_density(mass, temperature):
    """Effective density of states in cm^-3."""
    return 2 * (2 * np.pi * mass * const.m_e * const.k * temperature
                / const.h**2)**1.5 * 1e-6


def fermi_half(eta):
    """Normalised Fermi integral; tends to exp(eta) when dilute."""
    value = quad(lambda t: t*t * expit(eta - t*t), 0, 9,
                 epsabs=0, epsrel=1e-10, limit=200)[0]
    return 4 / np.sqrt(np.pi) * value


def carriers(eta, host):
    temperature, gap, mass_e, mass_h = host
    n = band_density(mass_e, temperature) * fermi_half(eta)
    p = (band_density(mass_h, temperature)
         * fermi_half(-gap / (K_EV * temperature) - eta))
    return n, p


def neutral_eta(donors, host):
    """Solve n - p = ionised donor concentration."""
    def imbalance(eta):
        n, p = carriers(eta, host)
        return n - p - donors
    lower = -host[1] / (K_EV * host[0]) - 3
    return brentq(imbalance, lower, 3, xtol=1e-12)


def microstate_ratios(fermi_shift, temperature):
    """Sum shell occupations; return populations divided by neutral."""
    energy = np.r_[0, np.cumsum(LEVELS)]
    weight = np.zeros(4)
    for occupation in product((0, 1), repeat=SHELL_STATES):
        added = sum(occupation) - NEUTRAL_ELECTRONS
        if added >= 0:
            weight[added] += np.exp(-(energy[added] - added * fermi_shift)
                                    / (K_EV * temperature))
    return weight / weight[0]


def population_constants(temperature):
    degeneracy = np.array([comb(6, 3 + r) for r in range(4)])
    energy = np.r_[0, np.cumsum(LEVELS)]
    return degeneracy / degeneracy[0] * np.exp(-energy / (K_EV * temperature))


# Worked example: rough silicon-like host at a gettering anneal.
T = 900.0
host = (T, 0.92, 1.1, 1.1)
kT = K_EV * T
neutral_metal = 1e11
x = 10.0
powers = x**np.arange(4)
K = population_constants(T)
pop_intrinsic = neutral_metal * K
pop_doped = neutral_metal * K * powers
total_gain = pop_doped.sum() / pop_intrinsic.sum()
closed_gain = x**3 / total_gain

# Dilute test: unequal masses, wide gap, carriers obtained by quadrature.
wide = (T, 2.0, 1.1, 0.6)
eta_wide_i = neutral_eta(0, wide)
ni_wide = carriers(eta_wide_i, wide)[0]
eta_wide_d = neutral_eta((x - 1/x) * ni_wide, wide)
wide_i = microstate_ratios(0, T)
wide_d = microstate_ratios(kT * (eta_wide_d - eta_wide_i), T)
assert np.allclose(wide_i, K, rtol=1e-10)
assert np.allclose(wide_d, K * powers, rtol=1e-4)
dilute_gain = wide_d[3] / wide_i[3]
assert abs(dilute_gain / x**3 - 1) < 1e-4
fraction_gain = (wide_d[3]/wide_d.sum()) / (wide_i[3]/wide_i.sum())
assert abs(fraction_gain / closed_gain - 1) < 1e-4
assert abs((wide_d.sum()/wide_i.sum()) / total_gain - 1) < 1e-4

# Canonical counting: no Fermi level or mass-action law is supplied.
mp.mp.dps = 45
band_states, electrons = 10**9, 10**4


def log_choose(total, chosen):
    return (mp.loggamma(total + 1) - mp.loggamma(chosen + 1)
            - mp.loggamma(total - chosen + 1))


def capture_weight(count, captured):
    return mp.exp(log_choose(band_states, count - captured)
                  - log_choose(band_states, count))


count_gains = [float(capture_weight(10*electrons, r)
                     / capture_weight(electrons, r)) for r in (1, 2, 3)]
# Finite electron number and finite band filling each shift by about 3e-4.
assert np.allclose(count_gains, [10, 100, 1000], rtol=1e-3)

# Degeneracy in the actual example.
eta_i = neutral_eta(0, host)
ni, pi = carriers(eta_i, host)
n = x * ni
Nc = band_density(host[2], T)
eta_d = brentq(lambda eta: np.log(fermi_half(eta) * Nc / n), -20, 3,
               xtol=1e-12)
p = carriers(eta_d, host)[1]
donors = n - p
degenerate_i = microstate_ratios(0, T)
degenerate_d = microstate_ratios(kT * (eta_d - eta_i), T)
degenerate_gain = degenerate_d[3] / degenerate_i[3]
series_gain = x**3 * np.exp(3 * (n - ni) / (Nc * np.sqrt(8)))
assert abs(degenerate_gain / series_gain - 1) < 1e-4
assert degenerate_gain > 1.01 * x**3
metal_charge_fraction = np.dot(np.arange(4), pop_doped) / n
assert metal_charge_fraction < 1e-3

# Linear-response screening by mobile carriers.
permittivity = 11.7
bjerrum = const.e**2 / (4*np.pi*permittivity*const.epsilon_0
                        * const.k * T) * 1e9


def inverse_screening_length(carrier_sum):
    return np.sqrt(4*np.pi*bjerrum*carrier_sum*1e-21)


kappa_i = inverse_screening_length(ni + pi)
kappa_d = inverse_screening_length(n + p)
shift_i, shift_d = bjerrum*kappa_i/2, bjerrum*kappa_d/2
for kappa, shift in ((kappa_i, shift_i), (kappa_d, shift_d)):
    # Radial Fourier integral of screened minus bare self-interaction.
    integral = quad(lambda k: kappa**2/(k*k + kappa**2), 0, np.inf)[0]
    assert abs(bjerrum*integral/np.pi / shift - 1) < 1e-7
shift_change = shift_d - shift_i
ion_factor = np.exp(9*shift_change)
electron_factor = np.exp(-3*shift_change)
screening_factor = np.exp(6*shift_change)

# Pairing: four neighbour sites, one donor bound to M3-.
site_density, pair_energy, pair_distance = 5e22, 0.60, 0.235


def pair_ratio(donor_fraction, energy):
    return 4 * donor_fraction * np.exp(energy/kT)


small_sites, small_donors, test_energy = 400, 2, 0.30
isolated_weight = paired_weight = 0.0
for places in combinations(range(small_sites), small_donors):
    neighbours = sum(place < 4 for place in places)
    if neighbours == 0:
        isolated_weight += 1
    elif neighbours == 1:
        paired_weight += np.exp(test_energy/kT)
# The finite lattice has a correction of about five sites in 400.
assert abs(paired_weight/isolated_weight
           / pair_ratio(small_donors/small_sites, test_energy) - 1) < 0.02
pairs_per_isolated = pair_ratio(donors/site_density, pair_energy)
equal_pair_energy = kT*np.log(site_density/(4*donors))
point_charge_energy = 3*bjerrum*kT/pair_distance

# The same ionised donors at a hotter anneal.
hot = (1100.0, 0.84, 1.1, 1.1)
ni_hot = carriers(neutral_eta(0, hot), hot)[0]
n_hot = carriers(neutral_eta(donors, hot), hot)[0]
half_doping = donors/(2*ni_hot)
x_hot = half_doping + np.sqrt(1 + half_doping**2)
# Slight degeneracy changes np from ni squared in the quadrature result.
assert abs((n_hot/ni_hot)/x_hot - 1) < 0.02

print(f"Temperature: {T:.0f} K")
print(f"Thermal energy kT: {kT:.5f} eV")
print(f"Band gap: {host[1]:.2f} eV")
print(f"Electron and hole mass: {host[2]:.1f}, {host[3]:.1f} m_e")
print("Acceptor levels from intrinsic Fermi level:",
      ", ".join(f"{level:+.2f}" for level in LEVELS), "eV")
print(f"Band density of states Nc: {Nc:.3e} cm^-3")
print(f"Intrinsic concentration ni: {ni:.3e} cm^-3")
print(f"Doped electron concentration n: {n:.3e} cm^-3")
print(f"Doped hole concentration p: {p:.3e} cm^-3")
print(f"Ionised donor concentration: {donors:.3e} cm^-3")
print(f"Ideal Fermi-level rise: {kT*np.log(x):.4f} eV")
for r in range(4):
    print(f"Charge -{r}: g = {comb(6, 3+r)}, K = {K[r]:.4f} (no unit)")
    print(f"  C at n/ni=1, 10: {pop_intrinsic[r]:.3e}, "
          f"{pop_doped[r]:.3e} cm^-3")
print(f"Total metal at n/ni=1: {pop_intrinsic.sum():.3e} cm^-3")
print(f"Total metal at n/ni=10: {pop_doped.sum():.3e} cm^-3")
print(f"M3- gain from dilute quadrature: {dilute_gain:.2f} (no unit)")
print("Gains for 1, 2, 3 electrons by counting:",
      ", ".join(f"{gain:.2f}" for gain in count_gains), "(no unit)")
print(f"Total isolated metal gain: {total_gain:.2f} (no unit)")
print(f"M3- gain at fixed total metal: {closed_gain:.2f} (no unit)")
print(f"M3- share at n/ni=1: {100*K[3]/K.sum():.2f} %")
print(f"M3- share at n/ni=10: {100*pop_doped[3]/pop_doped.sum():.2f} %")
print(f"Metal charge divided by n: {metal_charge_fraction:.2e} (no unit)")
print(f"Band filling n/Nc: {n/Nc:.4f} (no unit)")
print(f"M3- gain with degeneracy: {degenerate_gain:.1f} (no unit)")
print(f"Relative permittivity: {permittivity:.1f} (no unit)")
print(f"Bjerrum length: {bjerrum:.3f} nm")
print(f"Screening lengths at n/ni=1, 10: {1/kappa_i:.2f}, "
      f"{1/kappa_d:.2f} nm")
print(f"Unit-charge shifts at n/ni=1, 10: {shift_i:.3f}, {shift_d:.3f} kT")
print(f"M3- screening shift at n/ni=10: {9*shift_d:.2f} kT")
print(f"Rough factor, ion screening alone: {ion_factor:.2f} (no unit)")
print(f"Rough factor, electron shift alone: {electron_factor:.2f} (no unit)")
print(f"Rough factor, both shifts: {screening_factor:.2f} (no unit)")
print(f"Host site density: {site_density:.1e} cm^-3")
print(f"Chosen pair binding energy: {pair_energy:.2f} eV")
print(f"Single pairs per isolated M3-: {pairs_per_isolated:.2f} (no unit)")
print(f"Binding for equal populations: {equal_pair_energy:.3f} eV")
print(f"Neighbour distance: {pair_distance:.3f} nm")
print(f"Crude point-charge binding: {point_charge_energy:.2f} eV")
print(f"Hot case temperature and gap: {hot[0]:.0f} K, {hot[1]:.2f} eV")
print(f"Hot intrinsic concentration: {ni_hot:.3e} cm^-3")
print(f"Hot n/ni for same donors: {x_hot:.3f} (no unit)")
print(f"Hot M3- gain over intrinsic: {x_hot**3:.2f} (no unit)")
print("no test failed")
```

Printed output:

```
Temperature: 900 K
Thermal energy kT: 0.07756 eV
Band gap: 0.92 eV
Electron and hole mass: 1.1, 1.1 m_e
Acceptor levels from intrinsic Fermi level: -0.25, -0.10, +0.05 eV
Band density of states Nc: 1.504e+20 cm^-3
Intrinsic concentration ni: 3.991e+17 cm^-3
Doped electron concentration n: 3.991e+18 cm^-3
Doped hole concentration p: 3.961e+16 cm^-3
Ionised donor concentration: 3.951e+18 cm^-3
Ideal Fermi-level rise: 0.1786 eV
Charge -0: g = 20, K = 1.0000 (no unit)
  C at n/ni=1, 10: 1.000e+11, 1.000e+11 cm^-3
Charge -1: g = 15, K = 18.8365 (no unit)
  C at n/ni=1, 10: 1.884e+12, 1.884e+13 cm^-3
Charge -2: g = 6, K = 27.3549 (no unit)
  C at n/ni=1, 10: 2.735e+12, 2.735e+14 cm^-3
Charge -3: g = 1, K = 2.3927 (no unit)
  C at n/ni=1, 10: 2.393e+11, 2.393e+14 cm^-3
Total metal at n/ni=1: 4.958e+12 cm^-3
Total metal at n/ni=10: 5.318e+14 cm^-3
M3- gain from dilute quadrature: 1000.02 (no unit)
Gains for 1, 2, 3 electrons by counting: 10.00, 100.03, 1000.54 (no unit)
Total isolated metal gain: 107.24 (no unit)
M3- gain at fixed total metal: 9.32 (no unit)
M3- share at n/ni=1: 4.83 %
M3- share at n/ni=10: 45.00 %
Metal charge divided by n: 3.22e-04 (no unit)
Band filling n/Nc: 0.0265 (no unit)
M3- gain with degeneracy: 1025.6 (no unit)
Relative permittivity: 11.7 (no unit)
Bjerrum length: 1.587 nm
Screening lengths at n/ni=1, 10: 7.93, 3.53 nm
Unit-charge shifts at n/ni=1, 10: 0.100, 0.225 kT
M3- screening shift at n/ni=10: 2.02 kT
Rough factor, ion screening alone: 3.08 (no unit)
Rough factor, electron shift alone: 0.69 (no unit)
Rough factor, both shifts: 2.11 (no unit)
Host site density: 5.0e+22 cm^-3
Chosen pair binding energy: 0.60 eV
Single pairs per isolated M3-: 0.72 (no unit)
Binding for equal populations: 0.625 eV
Neighbour distance: 0.235 nm
Crude point-charge binding: 1.57 eV
Hot case temperature and gap: 1100 K, 0.84 eV
Hot intrinsic concentration: 2.410e+18 cm^-3
Hot n/ni for same donors: 2.113 (no unit)
Hot M3- gain over intrinsic: 9.43 (no unit)
no test failed
```
